# Collective decay rates and level shifts of two nearby atoms: a numerical check

```python
# Two identical two-level atoms, distance R, equal parallel real dipoles d.
# Result under test, for the states (|eg> +- |ge>)/sqrt(2):
#   decay rates  Gamma0*(1 +- F),   level shifts  +-Delta (angular frequency)
#   F     = (3/2)[(1-c^2) sin x/x + (1-3c^2)(cos x/x^2 - sin x/x^3)]
#   Delta = (3/4) Gamma0 [-(1-c^2) cos x/x + (1-3c^2)(sin x/x^2 + cos x/x^3)]
# x = k R, k = omega0/c_light, c = cosine of the angle between d and R,
# Gamma0 = k^3 d^2/(3 pi eps0 hbar) is the decay rate of one atom.
# For x -> 0 the antisymmetric rate falls as x^2; Delta grows as x^-3
# unless c^2 = 1/3, where only a 1/x growth is left.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad


def overlap(x, c):
    """Closed form of F."""
    return 1.5 * ((1 - c**2) * np.sin(x) / x
                  + (1 - 3 * c**2) * (np.cos(x) / x**2 - np.sin(x) / x**3))


def shift_ratio(x, c):
    """Closed form of Delta/Gamma0."""
    return 0.75 * (-(1 - c**2) * np.cos(x) / x
                   + (1 - 3 * c**2) * (np.sin(x) / x**2 + np.cos(x) / x**3))


wavelength = 500e-9
dipole = 2.0 * sc.e * sc.physical_constants["Bohr radius"][0]
k0 = 2 * np.pi / wavelength
omega0 = sc.c * k0
gamma0 = k0**3 * dipole**2 / (3 * np.pi * sc.epsilon_0 * sc.hbar)

# --- Golden rule as an explicit sum over plane waves in a periodic box
shell, half_width = 50, 1.5
box = shell * wavelength
n = np.arange(-53, 54)
nx, ny, nz = np.meshgrid(n, n, n, indexing="ij")
radius = np.sqrt(nx**2 + ny**2 + nz**2)
keep = np.abs(radius - shell) < half_width
modes = np.stack([nx[keep], ny[keep], nz[keep]], axis=1)
radius = radius[keep]
d_unit = np.array([2.0, -1.0, 2.0]) / 3
r_unit = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
x_box = 1.5
c_box = d_unit @ r_unit
pol_sum = 1 - (modes @ d_unit / radius)**2
mode_omega = sc.c * 2 * np.pi * radius / box
g_squared = mode_omega * dipole**2 * pol_sum / (2 * sc.epsilon_0 * sc.hbar * box**3)
phase = np.exp(-1j * 2 * np.pi / box * (modes @ r_unit) * x_box / k0)
band = sc.c * 2 * np.pi * 2 * half_width / box
single_sum = 2 * np.pi * g_squared.sum() / band / gamma0
plus_sum = 2 * np.pi * (g_squared * abs(1 + phase)**2 / 2).sum() / band / gamma0
minus_sum = 2 * np.pi * (g_squared * abs(1 - phase)**2 / 2).sum() / band / gamma0
cross_sum = abs((g_squared * (1 + phase) * np.conj(1 - phase)).sum())
# lattice counting noise and finite shell width limit the agreement
assert abs(single_sum - 1) < 0.01
assert abs(plus_sum - 1 - overlap(x_box, c_box)) < 0.015
assert abs(minus_sum - 1 + overlap(x_box, c_box)) < 0.015
assert cross_sum < 1e-9 * g_squared.sum()

# --- Angular quadrature of the antisymmetric rate, free of cancellation
mu, mu_weight = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(8) / 8


def antisymmetric_by_angles(x, c):
    """Gamma_minus/Gamma0 from the average over photon directions."""
    projection = (np.sqrt(1 - c**2) * np.sqrt(1 - mu[:, None]**2) * np.cos(phi)
                  + c * mu[:, None])
    pattern = 1.5 * np.mean(1 - projection**2, axis=1)
    loss = 2 * np.sin(np.outer(np.atleast_1d(x), mu) / 2)**2
    return loss @ (pattern * mu_weight / 2)


angles = (0.0, 0.6, 1.0)
for c in angles:
    for x in (0.3, 1.0, 4.0, 9.0):
        assert abs(antisymmetric_by_angles(x, c)[0] - 1 + overlap(x, c)) < 1e-11
    x = 0.05
    series = (2 - c**2) * x**2 / 10 - (3 - 2 * c**2) * x**4 / 280
    assert abs(antisymmetric_by_angles(x, c)[0] / series - 1) < 1e-6


# --- Exchange of a photon in second order, principal-value integral
def exchange_terms(x0, c, cutoff=30.0):
    """Contributions of the two intermediate states to Delta/Gamma0.

    Lengths are in units of R. The smooth form factor is 1 at resonance.
    """
    def numerator(q):
        form = ((cutoff**2 + x0**2) / (cutoff**2 + q**2))**4
        return q**3 * overlap(q, c) * form
    low, middle = 1e-3 * x0, 2 * x0
    ground = -quad(numerator, low, middle, weight="cauchy", wvar=x0)[0]
    excited = -quad(lambda q: numerator(q) / (x0 + q), low, middle)[0]
    edges = np.linspace(middle, 1200.0, 2401)
    node, weight = np.polynomial.legendre.leggauss(24)
    half = np.diff(edges)[:, None] / 2
    q = (edges[:-1, None] + half) + half * node
    value = numerator(q) * half * weight
    ground += np.sum(value / (x0 - q))
    excited -= np.sum(value / (x0 + q))
    scale = 2 * np.pi * x0**3
    return ground / scale, excited / scale


for c in angles:
    for x in (0.1, 0.7, 2.0):
        total = sum(exchange_terms(x, c))
        exact = shift_ratio(x, c)
        assert abs(total - exact) < 1e-5 * max(1.0, abs(exact)), (x, c, total, exact)
ground_part, excited_part = exchange_terms(0.1, 0.0)
ground_fraction = ground_part / (ground_part + excited_part)
assert abs(ground_fraction - 0.5) < 0.02

# --- Retarded field of an oscillating dipole gives rate and shift together
for c in angles:
    for x in (0.4, 1.7):
        def wave(s):
            r = mp.sqrt(x**2 + 2 * s * x * c + s**2)
            return mp.exp(1j * r) / r
        field = complex(wave(mp.mpf(0)) + mp.diff(wave, 0, 2))
        assert abs(1.5 * field.imag - overlap(x, c)) < 1e-6
        assert abs(-0.75 * field.real - shift_ratio(x, c)) < 1e-6

# --- Near zone: Coulomb energy of two pairs of point charges
# At c = 0.6 the factor 1-3c^2 is small and magnifies relative corrections,
# so both kR and the charge separation over R are taken as small as 1e-4.
x_near = 1e-4
for c in angles:
    distance = x_near / k0
    length = 1e-4 * distance
    arm = 0.5 * length * np.array([np.sqrt(1 - c**2), 0.0, c])
    centre = np.array([0.0, 0.0, distance])
    energy = sum(s1 * s2 / np.linalg.norm(centre + s2 * arm - s1 * arm)
                 for s1 in (1, -1) for s2 in (1, -1))
    energy *= (dipole / length)**2 / (4 * np.pi * sc.epsilon_0)
    near_ratio = energy / (sc.hbar * gamma0 * shift_ratio(x_near, c))
    assert abs(near_ratio - 1) < 1e-5, (c, near_ratio)
for c in angles + (1 / np.sqrt(3),):
    x = 0.02
    series = 0.75 * ((1 - 3 * c**2) / x**3 - (1 + c**2) / (2 * x))
    assert abs(shift_ratio(x, c) - series) < x
magic_product = 0.02 * shift_ratio(0.02, 1 / np.sqrt(3))
assert abs(magic_product + 0.5) < 1e-3


# --- Exponential decay from exact diagonalization with many modes
def decay_from_modes(sign, start, stop, rate0=2e-3, x0=0.5, count=1400):
    """Rate/rate0 of one collective state; frequencies in units of omega0."""
    freq = np.linspace(0.8, 1.2, count)
    loss = antisymmetric_by_angles(freq * x0, 0.0)
    factor = loss if sign < 0 else 2 - loss
    coupling = np.sqrt(rate0 * freq**3 * factor * (freq[1] - freq[0]) / (2 * np.pi))
    matrix = np.diag(np.concatenate(([1.0], freq)))
    matrix[0, 1:] = coupling
    matrix[1:, 0] = coupling
    energy, vector = np.linalg.eigh(matrix)
    weight = vector[0]**2
    survival = [abs(np.sum(weight * np.exp(-1j * energy * t)))**2
                for t in (start, stop)]
    return np.log(survival[0] / survival[1]) / (stop - start) / rate0


plus_dynamic = decay_from_modes(+1, 100.0, 600.0)
minus_dynamic = decay_from_modes(-1, 2000.0, 12000.0)
# finite band and finite rate/frequency ratio give corrections below one percent
assert abs(plus_dynamic / (1 + overlap(0.5, 0.0)) - 1) < 0.02
assert abs(minus_dynamic / (1 - overlap(0.5, 0.0)) - 1) < 0.02

# --- Sensitivity of the subradiant rate to the emitted frequency
step = 1e-3
up, down = [f**3 * antisymmetric_by_angles(0.1 * f, 0.0)[0]
            for f in (1 + step, 1 - step)]
frequency_power = np.log(up / down) / np.log((1 + step) / (1 - step))
assert abs(frequency_power - 5) < 0.01

# --- Worked example
R = 20e-9
x_example = k0 * R
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"transition dipole = {dipole/sc.e/sc.physical_constants['Bohr radius'][0]:.1f} e a0")
print(f"omega0 = {omega0:.4e} s^-1")
print(f"one-atom rate Gamma0 = {gamma0:.4e} s^-1")
print(f"one-atom lifetime = {1e9/gamma0:.2f} ns")
print(f"R = {R*1e9:.0f} nm, kR = {x_example:.5f}")
for name, c in (("perpendicular", 0.0), ("parallel", 1.0)):
    F = overlap(x_example, c)
    delta = gamma0 * shift_ratio(x_example, c)
    assert abs(delta) / omega0 < 1e-4
    print(f"{name}: F = {F:.6f}")
    print(f"  symmetric rate = {gamma0*(1+F):.4e} s^-1")
    print(f"  antisymmetric rate = {gamma0*(1-F):.4e} s^-1")
    print(f"  antisymmetric lifetime = {1e6/(gamma0*(1-F)):.3f} us")
    print(f"  leading x^2 law, rate/Gamma0 = {(2-c**2)*x_example**2/10:.6f}")
    print(f"  Delta (symmetric state) = {delta:.4e} s^-1")
    print(f"  Delta/(2 pi) = {delta/(2*np.pi)/1e9:.4f} GHz")
    print(f"  leading x^-3 law, Delta/Gamma0 = {0.75*(1-3*c**2)/x_example**3:.3f}")
    print(f"  5|Delta|/omega0 = {5*abs(delta)/omega0:.2e}")
    left = 0.5 * (np.exp(-5 * (1 + F)) + np.exp(-5 * (1 - F)))
    print(f"  excitation left at 5/Gamma0 = {left:.4f}")
    for distance in (40e-9, 20e-9, 10e-9):
        x = k0 * distance
        print(f"  R={distance*1e9:.0f} nm: Gm/G0={1-overlap(x, c):.6f}, "
              f"Delta/G0={shift_ratio(x, c):.3f}")
    xa, xb = k0 * 20e-9, k0 * 10e-9
    rate_slope = np.log2((1 - overlap(xa, c)) / (1 - overlap(xb, c)))
    shift_slope = np.log2(shift_ratio(xa, c) / shift_ratio(xb, c))
    assert abs(rate_slope - 2) < 0.01 and abs(shift_slope + 3) < 0.05
    print(f"  exponents 10-20 nm: rate {rate_slope:.4f}, shift {shift_slope:.4f}")
print(f"retardation Gamma0 R/c = {gamma0*R/sc.c:.2e}")
limit = (dipole**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar * omega0))**(1 / 3)
print(f"R where d^2/(4 pi eps0 R^3) = hbar omega0: {limit*1e9:.3f} nm")
F_far = overlap(4.0, 0.0)
assert F_far < 0
print(f"perpendicular, kR = 4: F = {F_far:.4f}")
print(f"c^2 = 1/3, kR = 0.02: kR*Delta/Gamma0 = {magic_product:.5f}")
print(f"box modes in shell = {len(radius)}, kR = {x_box}, c^2 = {c_box**2:.4f}")
print(f"box sum: one atom {single_sum:.4f}, + {plus_sum:.4f}, - {minus_sum:.4f}")
print(f"formula: + {1+overlap(x_box, c_box):.4f}, - {1-overlap(x_box, c_box):.4f}")
print(f"kR=0.1, perp.: both-ground share of Delta = {ground_fraction:.4f}")
print(f"kR=0.5 dynamics: + {plus_dynamic:.4f}, - {minus_dynamic:.5f} (Gamma0)")
print(f"kR=0.5 formula: + {1+overlap(0.5, 0.0):.4f}, - {1-overlap(0.5, 0.0):.5f}")
print(f"power of omega in antisymmetric rate, kR=0.1: {frequency_power:.4f}")
print("finished without a failed check")
```

It prints:

```
wavelength = 500 nm
transition dipole = 2.0 e a0
omega0 = 3.7673e+15 s^-1
one-atom rate Gamma0 = 6.4836e+07 s^-1
one-atom lifetime = 15.42 ns
R = 20 nm, kR = 0.25133
perpendicular: F = 0.987410
  symmetric rate = 1.2886e+08 s^-1
  antisymmetric rate = 8.1631e+05 s^-1
  antisymmetric lifetime = 1.225 us
  leading x^2 law, rate/Gamma0 = 0.012633
  Delta (symmetric state) = 2.9709e+09 s^-1
  Delta/(2 pi) = 0.4728 GHz
  leading x^-3 law, Delta/Gamma0 = 47.243
  5|Delta|/omega0 = 3.94e-06
  excitation left at 5/Gamma0 = 0.4695
  R=40 nm: Gm/G0=0.049853, Delta/G0=5.297
  R=20 nm: Gm/G0=0.012590, Delta/G0=45.822
  R=10 nm: Gm/G0=0.003156, Delta/G0=374.999
  exponents 10-20 nm: rate 1.9963, shift -3.0328
parallel: F = 0.993698
  symmetric rate = 1.2926e+08 s^-1
  antisymmetric rate = 4.0862e+05 s^-1
  antisymmetric lifetime = 2.447 us
  leading x^2 law, rate/Gamma0 = 0.006317
  Delta (symmetric state) = -6.3166e+09 s^-1
  Delta/(2 pi) = -1.0053 GHz
  leading x^-3 law, Delta/Gamma0 = -94.487
  5|Delta|/omega0 = 8.38e-06
  excitation left at 5/Gamma0 = 0.4845
  R=40 nm: Gm/G0=0.025039, Delta/G0=-13.210
  R=20 nm: Gm/G0=0.006302, Delta/G0=-97.424
  R=10 nm: Gm/G0=0.001578, Delta/G0=-761.840
  exponents 10-20 nm: rate 1.9976, shift -2.9671
retardation Gamma0 R/c = 4.33e-09
R where d^2/(4 pi eps0 R^3) = hbar omega0: 0.187 nm
perpendicular, kR = 4: F = -0.3273
c^2 = 1/3, kR = 0.02: kR*Delta/Gamma0 = -0.49990
box modes in shell = 94442, kR = 1.5, c^2 = 0.2857
box sum: one atom 1.0027, + 1.6598, - 0.3457
formula: + 1.6559, - 0.3441
kR=0.1, perp.: both-ground share of Delta = 0.4989
kR=0.5 dynamics: + 1.9575, - 0.04933 (Gamma0)
kR=0.5 formula: + 1.9507, - 0.04933
power of omega in antisymmetric rate, kR=0.1: 4.9989
finished without a failed check
```
